\section*{Finite-gap stagnation flow and showerhead uniformity}

\subsection*{Problem (30 marks)}

A sub-atmospheric oxide deposition chamber runs at 500 Torr. A circular showerhead faceplate lies parallel to the wafer at a distance $H$ of 6 mm, and both have the radius $R$ of 150 mm. The gas in the gap is at 750 K and enters at a mean velocity $V$ of 10 mm/s, referred to the conditions in the gap. It leaves at the rim $r=R$. Derive by two routes:

(a) the velocity field for uniform injection;

(b) the radial pressure drop;

(c) the precursor field and the deposition flux;

(d) the relation between injection non-uniformity and faceplate pressure drop.

Then find the faceplate drop that limits the non-uniformity to 1\%, and state what each route assumes.

\subsection*{Conventions and common premises}

The height $z$ is measured upward from the wafer, and $s=z/H$. The radial velocity $u$ is positive outward and the axial velocity $w$ is positive upward. The flow is steady, axisymmetric and free of swirl. The gas is Newtonian with uniform density $\rho$, viscosity $\mu$ and temperature, and $p$ is the pressure with its hydrostatic part removed.

The faceplate is represented by a continuous porous surface that injects gas along its normal. Deposition removes a negligible gas volume by premise. Hence
\begin{equation}
u(r,0)=u(r,H)=0,\qquad w(r,0)=0,\qquad w(r,H)=-V .
\end{equation}

The precursor is dilute, has a uniform diffusivity $D$ and does not react in the gas. Its concentration is $c_{\rm in}$ at the faceplate. The wafer consumes it at the rate $kc$ per unit area, with $k>0$, and $\partial c/\partial r=0$ at the rim.

Three quantities describe uniformity. The radial drop is $\Delta p_r=p(0)-p(R)$ at fixed height. The faceplate drop $\Delta P_f$ is the mean difference between the uniform plenum pressure $P_0$ and the gap pressure. The non-uniformity is
\begin{equation}
N=\frac{V(R)-V(0)}{\bar V},
\end{equation}
where $\bar V$ is the area mean of the injection velocity.

\subsection*{Route A: similarity reduction of the momentum equations (12 marks)}

\paragraph{A1. Reduction to one variable (3 marks).}
Seek a solution whose axial velocity depends on height alone, $w=-VF(s)$. Continuity reads
\begin{equation}
\frac1r\frac{\partial (ru)}{\partial r}+\frac{\partial w}{\partial z}=0 .
\end{equation}
Its solution with finite $u$ on the axis is
\begin{equation}
u=rU(z),\qquad U=-\frac12\frac{dw}{dz}=\frac12\frac{V}{H}F'(s).
\end{equation}
In the axial momentum equation every velocity term depends on $z$ alone. Therefore $\partial p/\partial z$ is independent of $r$, and $\partial p/\partial r$ is independent of $z$. The radial momentum equation, divided by $r$, becomes
\begin{equation}
\rho\left(U^2+w\frac{dU}{dz}\right)=-\frac1r\frac{\partial p}{\partial r}+\mu\frac{d^2U}{dz^2}.
\end{equation}
The pressure term depends on $r$ alone and the other terms on $z$ alone, so the pressure term is a constant. Differentiation with respect to $z$ removes it. Since $dw/dz=-2U$, the products $UU'$ cancel, and
\begin{equation}
F''''+\mathrm{Re}\,F\,F'''=0,\qquad \mathrm{Re}=\frac{\rho VH}{\mu}.
\end{equation}

\paragraph{A2. Velocity at low Re (2 marks).}
For $\mathrm{Re}\to0$ the equation is $F''''=0$, so $F$ is a cubic. The conditions $F(0)=F'(0)=F'(1)=0$ and $F(1)=1$ fix its four coefficients:
\begin{equation}
F=3s^2-2s^3 .
\end{equation}
Thus
\begin{equation}
w=-V(3s^2-2s^3),\qquad u=\frac{3Vr}{H}s(1-s).
\end{equation}

\paragraph{A3. Radial pressure drop (2 marks).}
At the wafer $U=w=0$, and the radial equation gives
\begin{equation}
\frac1r\frac{\partial p}{\partial r}=\frac{\mu V}{2H^3}F'''(0)=-\frac{6\mu V}{H^3}.
\end{equation}
This constant holds at every height. Integration from the axis to the rim gives
\begin{equation}
\Delta p_r=\frac{3\mu VR^2}{H^3}.
\end{equation}
The first inertial correction follows from $F=F_0+\mathrm{Re}\,F_1$, where $F_0$ is the cubic above. At first order $F_1''''=-F_0F_0'''=12F_0$. The corrections to the four boundary values vanish, which gives
\begin{equation}
F_1=\frac{s^6}{10}-\frac{s^7}{35}-\frac{9s^3}{35}+\frac{13s^2}{70}.
\end{equation}
To first order in Re, $F'''(0)=-12(1+9\,\mathrm{Re}/70)$, and the pressure drop is
\begin{equation}
\Delta p_r=\frac{3\mu VR^2}{H^3}\left(1+\frac{9}{70}\mathrm{Re}\right).
\end{equation}

\paragraph{A4. Precursor field (3 marks).}
The steady balance is
\begin{equation}
u\frac{\partial c}{\partial r}+w\frac{\partial c}{\partial z}
=D\left[\frac1r\frac{\partial}{\partial r}\left(r\frac{\partial c}{\partial r}\right)+\frac{\partial^2c}{\partial z^2}\right].
\end{equation}
A field $c(z)$ reduces it to $wc'=Dc''$, with primes on $c$ denoting $d/dz$. It meets all boundary conditions if $c(H)=c_{\rm in}$ and $Dc'(0)=kc(0)$.

There is no second solution. Let $d$ be the difference of two solutions. Multiplying its balance by $d$ and integrating over the gap volume gives
\begin{equation}
D\int|\nabla d|^2\,d\tau+k\int_{\rm wafer}d^2\,dA+\frac12\int_{\rm rim}u\,d^2\,dA=0 .
\end{equation}
No term is negative, since $u\ge0$, so $d=0$. The precursor field therefore depends on $z$ alone.

One integration of $wc'=Dc''$ gives
\begin{equation}
c'(z)=c'(0)\exp\left[-\mathrm{Pe}\left(s^3-\frac{s^4}{2}\right)\right],\qquad \mathrm{Pe}=\frac{VH}{D}.
\end{equation}
Let $J=Dc'(0)=kc(0)$ be the flux to the wafer. A second integration from wafer to faceplate yields
\begin{equation}
J=\frac{c_{\rm in}}{1/k+HG/D},\qquad
G=\int_0^1\exp\left[-\mathrm{Pe}\left(s^3-\frac{s^4}{2}\right)\right]ds .
\end{equation}
This flux is the same at every radius.

\paragraph{A5. Uniformity criterion (2 marks).}
Let the local faceplate drop obey $P_0-p=CV^n$, with constant $C$ and $n>0$. A small change $\delta p$ of the gap pressure then changes the injection by
\begin{equation}
\frac{\delta V}{V}=-\frac{1}{n}\frac{\delta p}{\Delta P_f}.
\end{equation}
From axis to rim the pressure changes by $-\Delta p_r$. To first order in $\Delta p_r/\Delta P_f$, the pressure field of uniform injection may be used, and
\begin{equation}
N=\frac{1}{n}\frac{\Delta p_r}{\Delta P_f}.
\end{equation}
For a drop linear in velocity, $n=1$, the non-uniformity equals the pressure ratio. For a drop proportional to $V^2$ it is half that ratio. The positive sign means stronger injection at the rim.

\subsection*{Route B: minimum dissipation and integral balances (12 marks)}

This route starts from a linear faceplate, $V(r)=K[P_0-p(r)]$, and leaves $V(r)$ free. The gap is thin, $H\ll R$, so $p$ is taken as independent of $z$ and the dissipation per unit volume as $\mu(\partial u/\partial z)^2$. Inertia is absent. The plenum and the rim each have a uniform pressure, and the total throughput is fixed. Under these conditions Helmholtz's minimum-dissipation theorem selects the flow with the least total dissipation among all volume-conserving flows that satisfy no slip.

\paragraph{B1. Profile across the gap (3 marks).}
Let $q(r)=\int_0^Hu\,dz$ be the outward volume flow per unit circumference. For given $q$, minimise $\int_0^H(\partial u/\partial z)^2dz$ with $u=0$ on both surfaces. With a Lagrange multiplier for $q$, the Euler--Lagrange equation makes $\partial^2u/\partial z^2$ constant across the gap, so
\begin{equation}
u=\frac{6q}{H}s(1-s).
\end{equation}
The functional is convex, so this stationary profile is its minimum. The dissipation per unit wafer area is
\begin{equation}
\mu\int_0^H\left(\frac{\partial u}{\partial z}\right)^2dz=\frac{12\mu q^2}{H^3}.
\end{equation}

\paragraph{B2. Distribution along the radius (3 marks).}
Define $Q=rq$. Volume conservation in an annulus gives $dQ/dr=rV$. The faceplate dissipates $V(P_0-p)=V^2/K$ per unit area. The total dissipation is then
\begin{equation}
\Phi=2\pi\int_0^R\left[\frac{12\mu}{H^3}\frac{Q^2}{r}+\frac{1}{K}\frac{(dQ/dr)^2}{r}\right]dr,
\end{equation}
with $Q(0)=0$ and $Q(R)=\bar VR^2/2$ held fixed. The Euler--Lagrange equation is
\begin{equation}
\frac{dV}{dr}=\kappa^2\frac{Q}{r},\qquad \kappa^2=\frac{12\mu K}{H^3}.
\end{equation}
Multiplying by $r$ and differentiating gives
\begin{equation}
\frac1r\frac{d}{dr}\left(r\frac{dV}{dr}\right)=\kappa^2V .
\end{equation}
The solution that is finite on the axis is
\begin{equation}
V(r)=V(0)\,I_0(\kappa r),
\end{equation}
where $I_0$ is the modified Bessel function of order zero.

\paragraph{B3. Uniform injection: velocity and pressure (2 marks).}
As $\kappa R\to0$ at fixed $\bar V$, the injection becomes uniform and $V(r)\to V$. Then $Q=Vr^2/2$ and $q=Vr/2$, so B1 gives
\begin{equation}
u=\frac{3Vr}{H}s(1-s).
\end{equation}
The volume balance of a cylinder of radius $r$ between the wafer and height $z$ gives the axial velocity:
\begin{equation}
w=-\frac{2}{r}\int_0^zu\,dz'=-V(3s^2-2s^3).
\end{equation}
The net pressure work on an annulus of width $dr$ is $-2\pi rq\,dp$, because $d(rq)=rV\,dr$ cancels the work done by the injected gas. Equating it to the dissipation $2\pi r\,dr\,(12\mu q^2/H^3)$ gives
\begin{equation}
-\frac{dp}{dr}=\frac{12\mu q}{H^3}=\frac{6\mu Vr}{H^3},
\qquad \Delta p_r=\frac{3\mu VR^2}{H^3}.
\end{equation}

\paragraph{B4. Uniformity criterion (2 marks).}
Let $\varepsilon$ be the ratio of the uniform-injection value of $\Delta p_r$ to the faceplate drop $\Delta P_f=\bar V/K$:
\begin{equation}
\varepsilon=\frac{3\mu KR^2}{H^3}=\frac{(\kappa R)^2}{4}.
\end{equation}
With $a=\kappa R=2\sqrt\varepsilon$, the area mean of the Bessel profile is $\bar V=(2/a)I_1(a)V(0)$, and
\begin{equation}
N=\frac{a\,[I_0(a)-1]}{2I_1(a)}=\varepsilon-\frac{\varepsilon^2}{4}+O(\varepsilon^3).
\end{equation}
The leading term is the criterion of Route A for $n=1$. The next term is negative because stronger injection near the rim shortens the path of the added gas.

\paragraph{B5. Precursor balance (2 marks).}
Consider again the cylinder of radius $r$ between the wafer and height $z$, and a field $c(z)$. Precursor enters through the top by convection and diffusion. It leaves through the side with the radial flow and through the wafer as the flux $J$:
\begin{equation}
\pi r^2(Dc'-wc)=\pi r^2J+2\pi r\int_0^zu\,c\,dz'.
\end{equation}
Since $u$ is proportional to $r$, the factor $r^2$ cancels, and one profile satisfies the balance at every radius. The maximum principle with Hopf's boundary lemma excludes a second solution: a non-zero difference would need an extremum that none of the boundary conditions permits.

With $2u/r=-dw/dz$, differentiation gives $Dc''=wc'$. Hence $Dc'=J\exp[-\mathrm{Pe}(s^3-s^4/2)]$. Integration across the gap gives $c_{\rm in}-J/k=JHG/D$, which is the flux found in A4.

\subsection*{Numerical result (3 marks)}

The model gas has an assumed viscosity of 3.5 × 10⁻⁵ Pa s, an assumed molecular mass of 28 amu and an assumed precursor diffusivity of 50 mm$^2$/s. The assumed surface rate coefficient $k$ is 10 mm/s. The ideal-gas law gives a density of 0.299 kg/m$^3$, so Re is 0.513.

The low-Re radial drop is 0.109 Pa. For $n=1$ and $N$ of 1\%, the leading criterion requires
\begin{equation}
\Delta P_f=\frac{\Delta p_r}{N},
\end{equation}
which is 10.9 Pa. The Bessel solution at this faceplate drop gives $N$ of 0.9975\%. The first inertial correction raises $\Delta p_r$ by 6.60\%, and the required faceplate drop becomes 11.7 Pa.

For the precursor, Pe is 1.20 and $J/c_{\rm in}$ is 4.95 mm/s. Halving $H$ at fixed $V$, $\mu$, $R$ and $\Delta P_f$ multiplies the low-Re drop and the leading value of $N$ by 8.

\subsection*{What each route assumes (3 marks)}

\textbf{Both routes} use the common premises. The radial drop is 1.64 parts per million of the chamber pressure, so in an isothermal ideal gas it changes the density by the same fraction.

\textbf{Route A} assumes uniform injection and an outflow at the rim that matches the similarity profile. Its velocity field does not require $H\ll R$. The cubic requires $\mathrm{Re}\to0$, and the first correction is given in A3. The criterion requires a small $\Delta p_r/\Delta P_f$ and admits any power law for the faceplate.

\textbf{Route B} assumes no inertia, a linear faceplate, a uniform rim pressure and a thin gap. It does not assume uniform injection in advance, and its criterion is not restricted to small $\varepsilon$. For the uniform-injection field, the ratio of the omitted dissipation to the retained dissipation is
\begin{equation}
\frac{12}{5}\frac{H^2}{R^2},
\end{equation}
which is 0.384\% here.